\section*{Dudarev's correction from on-site Hartree-Fock and fully localized double counting}

\section{The gap that grows by almost $U-J$}

In a small model solved below, a filled local level and a mostly local empty level are 1.42 eV apart. An on-site correction with $U=5$ eV and $J=1$ eV widens the gap to 5.15 eV. The growth is 3.73 eV: less than $U$, and also somewhat less than $U-J=4$ eV. To explain it we need the energy functional behind the correction, the potential that follows from it, and the effect of hybridization on that potential.

\subsection{The site, its interaction and its density matrix}

Let one site carry $M$ orthonormal correlated orbitals $m$ for each spin $\sigma$. They may hybridize with other orbitals, here called the bath. The electrons are in a Slater determinant whose occupied orbitals each have a definite spin (collinear magnetism). The local density matrix is
\begin{equation}
n^\sigma_{mm'}=\langle c^\dagger_{m'\sigma}c_{m\sigma}\rangle,\qquad N_\sigma=\mathrm{Tr}\,n^\sigma,\qquad N=N_\uparrow+N_\downarrow .
\label{n}
\end{equation}
For a normalized local orbital $v$, $v^\dagger n^\sigma v$ is the mean occupation of that orbital, so the eigenvalues of $n^\sigma$ lie between 0 and 1. They can be fractional, because $n^\sigma$ is a block of the full density matrix.

The interaction is taken to be the same for every pair of orbitals and to depend on their relative spin:
\begin{equation}
H=\frac12\sum_{\sigma\sigma'}\sum_{mm'}(U-J\delta_{\sigma\sigma'})\,
c^\dagger_{m\sigma}c^\dagger_{m'\sigma'}c_{m'\sigma'}c_{m\sigma}.
\label{H}
\end{equation}
Two electrons of equal spin repel by
\begin{equation}
\bar U=U-J,
\label{ubar}
\end{equation}
often written $U_{\rm eff}$, and two of opposite spin by $U$. Terms with $m=m'$ and $\sigma=\sigma'$ vanish, since $c_{m\sigma}c_{m\sigma}=0$.

Moving the annihilator $c_{m\sigma}$ next to $c^\dagger_{m\sigma}$ turns the equal-spin sum into $\hat N_\sigma^2-\hat N_\sigma$. The two opposite-spin sums are equal and cancel the factor $\frac12$. Hence
\begin{equation}
H=U\hat N_\uparrow\hat N_\downarrow+\frac{\bar U}{2}\sum_\sigma\hat N_\sigma(\hat N_\sigma-1).
\label{HN}
\end{equation}
This form is unchanged by any unitary mixing of the local orbitals within each spin. For $J\ne0$ it is not invariant under spin rotations: two parallel electrons cost $U-J$, whereas the triplet state with one up and one down electron costs $U$. The spin axis must therefore be fixed, as collinearity assumes.

\subsection{The Hartree-Fock energy}

Expand the local annihilators in the orbitals of the determinant. Only occupied orbitals $\varphi_i$, with annihilators $a_i$, survive when $c_m$ acts on the determinant, so $c_m\to\sum_i\varphi_i(m)a_i$. For occupied orbitals,
\[
\langle a_i^\dagger a_j^\dagger a_k a_l\rangle=\delta_{il}\delta_{jk}-\delta_{ik}\delta_{jl}.
\]
The first term pairs each creator with the annihilator of the same local orbital; the second exchanges them. Since $n_{mm'}=\sum_i\varphi_i(m)\varphi_i^*(m')$, equal spins give
\begin{equation}
\langle c^\dagger_{m\sigma}c^\dagger_{m'\sigma}c_{m'\sigma}c_{m\sigma}\rangle
=n^\sigma_{mm}n^\sigma_{m'm'}-n^\sigma_{mm'}n^\sigma_{m'm}.
\label{wick}
\end{equation}
For opposite spins the exchange term is zero, because no occupied orbital has both spin components. Summing over $m$ and $m'$ turns the first product into $N_\sigma^2$ and the second into $\mathrm{Tr}(n^\sigma)^2$. Thus
\begin{equation}
E_{\rm HF}=UN_\uparrow N_\downarrow+\frac{\bar U}{2}\sum_\sigma\left[N_\sigma^2-\mathrm{Tr}(n^\sigma)^2\right].
\label{hf}
\end{equation}
One electron in one local orbital has $N_\sigma^2=\mathrm{Tr}(n^\sigma)^2=1$ and no energy. Exchange has removed its interaction with itself.

\subsection{The fully localized double counting}

A density functional already contains some on-site interaction energy, which must be removed before \eqref{hf} is added. The fully localized limit (FLL) takes this energy from a shell with integer occupations. There the operators in \eqref{HN} become numbers, and the result is continued to fractional $N_\sigma$:
\begin{equation}
E_{\rm FLL}=UN_\uparrow N_\downarrow+\frac{\bar U}{2}\sum_\sigma N_\sigma(N_\sigma-1).
\label{fll}
\end{equation}
With $N(N-1)=2N_\uparrow N_\downarrow+\sum_\sigma N_\sigma(N_\sigma-1)$ this takes its familiar form,
\begin{equation}
E_{\rm FLL}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1).
\label{fll2}
\end{equation}
That a given density functional has this on-site energy is an assumption of the method. Nothing in the present derivation proves it.

\subsection{The difference}

Subtract \eqref{fll} from \eqref{hf}. The opposite-spin terms cancel, and for each spin
\[
N_\sigma^2-\mathrm{Tr}(n^\sigma)^2-N_\sigma^2+N_\sigma
=\mathrm{Tr}\,n^\sigma-\mathrm{Tr}(n^\sigma)^2 .
\]
The correction is therefore Dudarev's expression,
\begin{equation}
E_U=E_{\rm HF}-E_{\rm FLL}=\frac{\bar U}{2}\sum_\sigma\mathrm{Tr}\left[n^\sigma(1-n^\sigma)\right].
\label{dud}
\end{equation}
The prefactor is $(U-J)/2$; it is $U/2$ when $J=0$, or when the letter $U$ already denotes the difference.

The trace is a number fluctuation. Adding $N_\sigma$ to the sum of \eqref{wick} gives $\langle\hat N_\sigma^2\rangle=N_\sigma^2-\mathrm{Tr}(n^\sigma)^2+N_\sigma$, so
\begin{equation}
\langle\hat N_\sigma^2\rangle-N_\sigma^2=\mathrm{Tr}\left[n^\sigma(1-n^\sigma)\right].
\label{var}
\end{equation}
Hartree-Fock charges for the fluctuating number of local electrons; the FLL energy depends on the mean numbers alone. For $\bar U>0$ the difference is non-negative, and it vanishes when every eigenvalue of $n^\sigma$ is 0 or 1. A half-filled local orbital costs $\bar U/8$, or 0.5 eV for $\bar U=4$ eV.

As an example with no special symmetry, take three local orbitals and one bath orbital per spin, and fill two random complex orthonormal orbitals of each spin. One such determinant has $N_\uparrow=1.5111$, $N_\downarrow=1.1618$, $\mathrm{Tr}(n^\uparrow)^2=1.2612$ and $\mathrm{Tr}(n^\downarrow)^2=1.0262$. The expectation value of \eqref{H}, summed term by term in the occupation-number basis, is 11.470 eV, and \eqref{fll2} gives 10.699 eV. Their difference is 0.771 eV. Formula \eqref{dud} gives
\[
2\,[(1.5111-1.2612)+(1.1618-1.0262)]\ \mathrm{eV}=0.771\ \mathrm{eV}.
\]

\subsection{Where $U$ and $J$ come from in a $d$ shell}

The Coulomb interaction in a $d$ shell is not isotropic. In complex harmonics its direct and exchange integrals are
\[
U_{mm'}=\sum_kF^kc^k_{mm}c^k_{m'm'},\qquad J_{mm'}=\sum_kF^k(c^k_{mm'})^2,
\]
with $k=0,2,4$, Slater integrals $F^k$, and
\[
c^k_{mm'}=\sqrt{\frac{4\pi}{2k+1}}\int Y^*_{2m}Y_{k,m-m'}Y_{2m'}\,d\Omega .
\]
Average the energy over all determinants of these orbitals with given $N_\uparrow$ and $N_\downarrow$. An orbital is filled with probability $N_\sigma/5$, and two different orbitals of one spin are both filled with probability $N_\sigma(N_\sigma-1)/20$. The average thus has the form \eqref{fll}, with
\begin{equation}
U=\frac1{25}\sum_{mm'}U_{mm'},\qquad
U-J=\frac1{20}\sum_{mm'}(U_{mm'}-J_{mm'}).
\label{avg}
\end{equation}
The second sum may include $m=m'$, because $U_{mm}=J_{mm}$.

Since $\sum_m|Y_{2m}|^2$ is constant over the sphere, $\sum_mc^k_{mm}=0$ for $k>0$. For $k=0$ each $c^0_{mm}=1$, so $U=F^0$. For the exchange sum, write the square as a double integral over two directions with angle $\gamma$ between them. All components of $Y_k$ may be included for each $m$ and $m'$, because the integral over the azimuth vanishes for every component other than $m-m'$. The addition theorem gives $\frac{5}{4\pi}P_2(\cos\gamma)$ for each sum over $m$ or $m'$ and $\frac{2k+1}{4\pi}P_k(\cos\gamma)$ for the sum over the components of $Y_k$. Hence
\begin{equation}
\sum_{mm'}(c^k_{mm'})^2=\frac{25}{16\pi^2}\,8\pi^2\!\int_{-1}^1\!P_2^2P_k\,dx
=\frac{25}{2}\int_{-1}^1\!P_2^2P_k\,dx .
\label{csum}
\end{equation}
From $P_2^2=\frac15P_0+\frac27P_2+\frac{18}{35}P_4$ and $\int P_k^2dx=2/(2k+1)$, the integral is $\frac25$ for $k=0$ and $\frac4{35}$ for $k=2$ and 4. The sums \eqref{csum} are 5, $\frac{10}7$ and $\frac{10}7$, so
\begin{equation}
U-J=\frac{25F^0-5F^0-\frac{10}{7}(F^2+F^4)}{20}
=F^0-\frac{F^2+F^4}{14}.
\label{J}
\end{equation}
Therefore $J=(F^2+F^4)/14$.

The isotropic model drops the deviations from this average, and also the Coulomb matrix elements between different determinants. With $F^0=5$ eV, $J=1$ eV and the chosen ratio $F^4/F^2=0.625$, one has $F^2=8.615$ eV and $F^4=5.385$ eV. Two up electrons can form ten determinants of complex harmonics. Their mean energy is 4.000 eV, as \eqref{fll} requires, but individual energies lie between 0.516 eV below and 0.861 eV above it. Expression \eqref{dud} is zero for all ten. It therefore cannot describe orbital ordering that depends on these differences. If $F^2=F^4=0$, the interaction has no angular dependence, the Coulomb operator in the shell is \eqref{H} with $J=0$, and the anisotropic error disappears.

\subsection{The potential and the levels}

Let $P$ be the full one-particle density matrix and $h$ a fixed one-electron Hamiltonian. If $\delta E_U=\sum_\sigma\mathrm{Tr}(V^\sigma\delta n^\sigma)$, the variation of $\mathrm{Tr}(hP)+E_U$ is $\mathrm{Tr}[(h+V)\delta P]$, with $V$ acting on the local orbitals. To first order $\delta P$ mixes occupied with empty orbitals. Stationarity requires $h+V$ to have no elements between them, so the orbitals can be chosen as its eigenvectors.

Now vary the two energies separately. We use $\delta N_\sigma=\mathrm{Tr}\,\delta n^\sigma$ and $\delta\,\mathrm{Tr}(n^\sigma)^2=2\,\mathrm{Tr}(n^\sigma\delta n^\sigma)$, and write $\bar\sigma$ for the spin opposite to $\sigma$:
\begin{align}
V^\sigma_{\rm HF}&=UN_{\bar\sigma}+\bar U(N_\sigma-n^\sigma),\label{vhf}\\
V^\sigma_{\rm FLL}&=UN_{\bar\sigma}+\bar U\left(N_\sigma-\tfrac12\right),\label{vfll}\\
V^\sigma&=V^\sigma_{\rm HF}-V^\sigma_{\rm FLL}=\bar U\left(\tfrac12-n^\sigma\right).\label{v}
\end{align}
Numbers in these matrices multiply the unit matrix. A purely local eigenorbital with occupation 1 moves by $-\bar U/2$, and one with occupation 0 by $+\bar U/2$. The correction adds
\begin{equation}
\frac{\bar U}{2}-\left(-\frac{\bar U}{2}\right)=\bar U
\label{split}
\end{equation}
to whatever separation $h$ gave them. At occupation $\frac12$ the potential vanishes although the energy cost is largest. If $n^\sigma$ is half the unit matrix, \eqref{v} opens no gap; a splitting then requires a solution with unequal occupations.

The levels have a direct meaning for an isolated shell with integer occupations. From \eqref{HN}, removing an electron of spin $\sigma$ releases
\[
UN_{\bar\sigma}+\frac{\bar U}{2}\left[N_\sigma(N_\sigma-1)-(N_\sigma-1)(N_\sigma-2)\right]
=UN_{\bar\sigma}+\bar U(N_\sigma-1),
\]
and adding one costs $UN_{\bar\sigma}+\bar UN_\sigma$. These are the filled and empty eigenvalues of \eqref{vhf}. The FLL potential \eqref{vfll} is their mean: it gives filled and empty orbitals the same level, and $V^\sigma$ restores the two values.

For three local orbitals with two up electrons and none down, the up levels are 4 eV (filled) and 8 eV (empty), and the down level is 10 eV. The FLL potential is $4(2-\frac12)=6$ eV for up and $5\cdot2-4\cdot\frac12=8$ eV for down. Subtraction leaves $-2$, $+2$ and $+2$ eV. The filled-up to empty-down separation of 6 eV is thus not produced by $V^\sigma$ alone. In general
\begin{equation}
V^\downarrow_{\rm FLL}-V^\uparrow_{\rm FLL}=J(N_\uparrow-N_\downarrow),
\label{exch}
\end{equation}
which is 2 eV here. This exchange splitting is assigned to the density functional, and $E_U$ adds the other 4 eV.

\subsection{Fractional filling of one orbital}

Let $k$ local orbitals of spin $\sigma$ be full and one more have occupation $f$, with $N_{\bar\sigma}$ fixed. Then $N_\sigma=k+f$ and $\mathrm{Tr}(n^\sigma)^2=k+f^2$. The equal-spin part of \eqref{hf} is
\begin{equation}
\frac{\bar U}{2}\left[(k+f)^2-k-f^2\right]
=\bar U\left[\frac{k(k-1)}2+kf\right].
\label{linear}
\end{equation}
The quadratic terms cancel and the energy is linear in $f$; the opposite-spin term $UN_{\bar\sigma}(k+f)$ is linear too. The FLL energy has curvature $\bar U$, while $E_U=\frac{\bar U}{2}f(1-f)$ has curvature $-\bar U$. Adding $E_U$ therefore straightens the curve between integers without changing its end points. The slope of $E_U$ itself falls from $+\bar U/2$ at $f=0$ to $-\bar U/2$ at $f=1$, which is the level shift \eqref{v} again. The straightening works to the extent that the density functional has the assumed curvature.

\subsection{Hybridization and the missing quarter of an electronvolt}

The opening model has one spin channel and two electrons. Local orbital $a$ lies at 0 eV, local orbital $b$ at $\varepsilon_b=1$ eV, and a ligand orbital at $\varepsilon_L=-4$ eV is coupled to $b$ by $t=1.5$ eV. These are round parameters, not those of a material. The rest of the Hamiltonian is held fixed, so the response of the density functional is left out.

Orbital $a$ is uncoupled and full, so it moves by $-\bar U/2=-2$ eV. Let $x$ be the occupation of $b$. Its potential is $V_b=\bar U(\frac12-x)$, and the coupled pair has levels
\begin{equation}
E_\pm=\frac{\varepsilon_b+V_b+\varepsilon_L}{2}\pm R,\quad
R=\sqrt{D^2+t^2},\quad D=\frac{\varepsilon_b+V_b-\varepsilon_L}{2}.
\label{pair}
\end{equation}
The lower one is filled. For a normalized eigenvector, the derivative of its level with respect to $V_b$ is its weight on $b$, because first-order changes of the vector do not alter the energy. Since $dD/dV_b=\frac12$ and $dR/dV_b=D/(2R)$,
\begin{equation}
x=\frac{dE_-}{dV_b}=\frac12\left(1-\frac DR\right),\qquad
\frac{dE_+}{dV_b}=1-x .
\label{x}
\end{equation}

Without the correction, $D=2.5$ eV and $R=\sqrt{2.5^2+1.5^2}=2.9155$ eV. Thus $E_+=-1.5+2.9155=1.4155$ eV and $x_0=0.0713$. With $\bar U=4$ eV, equations \eqref{pair} and \eqref{x} are iterated from $a$ full and $b$ empty until $x$ no longer changes. The result is $x_1=0.0422$, $V_b=4(0.5-0.0422)=1.831$ eV and $E_+=3.146$ eV. The empty level has risen by 1.731 eV and the gap has grown by $2+1.731=3.731$ eV.

The shortfall from 4 eV is 0.269 eV and has two parts. The potential on $b$ is below $\bar U/2$ by $\bar Ux_1=0.169$ eV, because $b$ is not empty. The level then rises by 0.101 eV less than the potential, because part of the empty orbital is on the ligand. The rise can also be bracketed. As $V_b$ grows, $D/R$ grows, since its derivative with respect to $D$ is $t^2/R^3>0$, and $x$ falls. Integrating \eqref{x} from 0 to $V_b>0$ gives
\begin{equation}
(1-x_0)V_b<E_+(V_b)-E_+(0)<(1-x_1)V_b,
\label{bounds}
\end{equation}
or 1.701 eV and 1.754 eV here.

For $t=0$ both parts vanish, and the gap grows from 1 to 5 eV, by $\bar U$. If orbital $a$ were absent and the highest filled level were the ligand, the same limit would give a growth of $\bar U/2$: the ligand level stays and the empty local level rises. How much of $\bar U$ appears in a gap thus depends on the character of the band edges and, through \eqref{v}, on the local occupations.

The total energy is not the sum of occupied levels, because that sum contains $\mathrm{Tr}(Vn)$ in place of $E_U$. From \eqref{dud} and \eqref{v}, for one spin,
\begin{equation}
E_U-\mathrm{Tr}(Vn)=\frac{\bar U}{2}\left(\mathrm{Tr}\,n-\mathrm{Tr}\,n^2\right)
-\bar U\left(\tfrac12\mathrm{Tr}\,n-\mathrm{Tr}\,n^2\right)
=\frac{\bar U}{2}\mathrm{Tr}\,n^2 .
\label{band}
\end{equation}
The occupied levels, $-4.315$ and $-2.000$ eV, sum to $-6.315$ eV. Adding $2(1+0.0422^2)=2.004$ eV gives $-4.311$ eV.

Self-consistency does not fix the solution uniquely. Suppose instead that $a$ is empty and both $b$--ligand levels are full. Then $x=1$ and $V_b=-2$ eV, which puts the upper level of the pair at $-2.5+\sqrt{1.5^2+1.5^2}=-0.38$ eV, below $a$ at $+2$ eV. This solution is also self-consistent. Its local occupations are integers, so $E_U=0$ and its energy is $\varepsilon_b+\varepsilon_L=-3$ eV, higher than $-4.311$ eV. Nor is it a minimum. Turning the empty orbital from $a$ towards $b$ by an angle $\theta$ keeps $E_U=0$ and changes the energy by $-\sin^2\theta$ eV. The iteration stays at this solution only because a start without mixing of $a$ and $b$ never creates any. The potential \eqref{v} lowers local orbitals that are more than half filled and so can preserve the occupations one starts from. Solutions reached from different starts therefore have to be compared by total energy and tested against small rotations of the orbitals.

Numerical values quoted here were computed with a short program.
